# Resistance versus length in a nondegenerate quasi-ballistic two-dimensional channel

## Problem

A two-dimensional channel of length \(L\) and large width \(W\) joins two reflectionless contacts. Its carriers occupy one parabolic subband of mass \(m\), with spin degeneracy 2, and are nondegenerate. Scattering is elastic and phase-incoherent. The applied voltage is much smaller than \(kT/e\), and the chemical potential \(E_F\), measured from the subband edge, is held fixed as \(L\) changes.

At kinetic energy \(E\), a directed flux is turned back with probability \(1/\lambda(E)\) per unit length, where

\[
\lambda(E)=\lambda_0 x,\qquad x=\frac{E}{kT}.
\]

Use atomic units, \(\hbar=e=m_e=1\), in the algebra. Parts (a) to (e) use the two-stream model, which keeps one forward and one backward flux at each energy.

(a) Find the transmission at one energy and the ballistic resistance \(R_b\).

(b) Find the slope of \(R(L)\) at \(L\to0\) and at \(L\to\infty\), their ratio, and the intercept of the long-channel line.

(c) Compare \(R(L)\) with simple addition, \(R_b+R_{\rm diff}\), where \(R_{\rm diff}\) is the long-channel slope times \(L\).

(d) Obtain \(R(L)\) in closed form. How long does the initial slope last?

(e) Repeat the slope ratio for \(\lambda=\lambda_0x^s\), \(s\ge0\).

(f) How does the ratio change if scattering is isotropic and all directions of motion are kept?

(g) Evaluate the results for a GaAs quantum-well channel at 77 K, and assess the assumptions.

## Solution

### (a) Transmission and ballistic resistance

Let \(F_+\) and \(F_-\) be the magnitudes of the right- and left-going fluxes at position \(y\). Each loses flux to the other at rate \(1/\lambda\) along its own direction of travel, so

\[
\frac{dF_+}{dy}=-\frac{F_+-F_-}{\lambda},\qquad
-\frac{dF_-}{dy}=-\frac{F_--F_+}{\lambda}.
\]

Both derivatives with respect to \(y\) equal \(-(F_+-F_-)/\lambda\). The net flux \(J=F_+-F_-\) is therefore constant, and unit injection gives \(F_+(y)=1-Jy/\lambda\). Nothing enters from the right, so \(F_-(L)=0\) and \(F_+(L)=J\). Hence \(1-JL/\lambda=J\), and

\[
T=J=\frac{\lambda}{\lambda+L},\qquad \frac1T=1+\frac L\lambda .
\]

At a single energy, ballistic and diffusive resistances do add.

Transverse wave numbers are spaced by \(2\pi/W\) and lie between \(\pm\sqrt{2mE}\), which gives \(M=W\sqrt{2mE}/\pi\) modes. Each mode, including spin, contributes a conductance \(1/\pi\) times \(T\). With \(f=ze^{-x}\) and \(z=e^{E_F/kT}\), we have \(-\partial f/\partial E=ze^{-x}/kT\), so

\[
G=\frac1\pi\int_0^\infty MT\left(-\frac{\partial f}{\partial E}\right)dE
=\frac{Wz\sqrt{2mkT}}{\pi^2}\int_0^\infty \sqrt{x}\,e^{-x}\,T\,dx .
\]

For \(T=1\) the integral is \(\Gamma(3/2)=\sqrt\pi/2\). The density of states is \(m/\pi\), so the sheet density is \(n=mkTz/\pi\). Substituting \(z=\pi n/(mkT)\) gives

\[
\frac1{R_b}=\frac{Wz\sqrt{2mkT}}{2\pi^{3/2}}=\frac{Wnv}{2kT},\qquad
v=\sqrt{\frac{2kT}{\pi m}} .
\]

Define \(l=L/\lambda_0\), \(r=R/R_b\), and the average

\[
\langle A\rangle=\frac{2}{\sqrt\pi}\int_0^\infty\sqrt{x}\,e^{-x}A(x)\,dx .
\]

Then

\[
\frac1r=\left\langle\frac{x}{x+l}\right\rangle .
\]

### (b) The two slopes

The moments are \(\langle x^p\rangle=\Gamma(3/2+p)/\Gamma(3/2)\), so

\[
\langle x^{-1}\rangle=2,\qquad \langle x\rangle=\frac32,\qquad \langle x^2\rangle=\frac{15}{4}.
\]

For a short channel write

\[
\frac1r=1-l\left\langle\frac1{x+l}\right\rangle .
\]

Since \(1/(x+l)\le1/x\), and \(1/x\) has a finite average, the limit \(l\to0\) may be taken inside the average. It gives \(1/r=1-2l+o(l)\), hence \(r=1+2l+o(l)\).

For a long channel,

\[
\frac{x}{x+l}=\frac xl-\frac{x^2}{l^2}+\frac{x^3}{l^2(x+l)},
\]

where the last term is at most \(x^3/l^3\). Averaging and inverting,

\[
\frac1r=\frac{3}{2l}\left[1-\frac{5}{2l}+O(l^{-2})\right],\qquad
r=\frac{2l}{3}+\frac53+O(l^{-1}).
\]

In ordinary variables the slopes are

\[
\left.\frac{dR}{dL}\right|_{0}=\frac{2R_b}{\lambda_0},\qquad
\left.\frac{dR}{dL}\right|_{\infty}=\frac{2R_b}{3\lambda_0}.
\]

Their ratio is \(\langle x\rangle\langle x^{-1}\rangle=3\), and the long-channel line meets \(L=0\) at \(5R_b/3\).

The two limits weight the carriers differently. A first scatterer mostly removes slow carriers, whose paths are short, so \(\langle1/\lambda\rangle\) governs the start. In a long channel each energy conducts in proportion to \(\lambda\), so \(\langle\lambda\rangle\) governs and fast carriers count more.

### (c) Failure of simple addition

Simple addition predicts \(r_{\rm add}=1+2l/3\). To compare it with \(r\) at every length, put \(a=x/(x+l)\) and \(g=\langle a\rangle=1/r\). Differentiation gives

\[
g'=-\left\langle\frac{a^2}{x}\right\rangle,\qquad
g''=2\left\langle\frac{a^3}{x^2}\right\rangle,
\]

\[
r''=\frac{2g'^2-gg''}{g^3}
=\frac{2}{g^3}\left[\left\langle\frac{a^2}{x}\right\rangle^2-\langle a\rangle\left\langle\frac{a^3}{x^2}\right\rangle\right].
\]

Since \(a^2/x=a^{1/2}\cdot a^{3/2}/x\), the Cauchy–Schwarz inequality makes the bracket nonpositive. Equality would need \(a/x=1/(x+l)\) to be independent of \(x\), which it is not. Thus \(r''<0\) for \(l>0\).

The slope \(r'\) falls steadily from 2, and its limit must be \(2/3\) because \(r/l\to2/3\). It stays above \(2/3\) at every finite length, so the missing resistance

\[
r-r_{\rm add}=r-1-\frac{2l}{3}
\]

rises steadily from 0 towards \(5/3-1=2/3\). Simple addition is too low at every finite \(L>0\), by less than \(2R_b/3\). Its relative error vanishes in long channels, but its absolute error does not.

### (d) Closed form and the life of the initial slope

With \(x=u^2\),

\[
\left\langle\frac1{x+l}\right\rangle
=\frac4{\sqrt\pi}\int_0^\infty\frac{u^2e^{-u^2}}{u^2+l}\,du
=2-\frac{4l}{\sqrt\pi}K,\qquad
K=\int_0^\infty\frac{e^{-u^2}}{u^2+l}\,du .
\]

Write \(1/(u^2+l)=\int_0^\infty e^{-t(u^2+l)}dt\) and do the Gaussian integral over \(u\). Then set \(1+t=q^2/l\):

\[
K=\frac{\sqrt\pi}{2}\int_0^\infty\frac{e^{-tl}}{\sqrt{1+t}}\,dt
=\frac{\sqrt\pi\,e^l}{\sqrt l}\int_{\sqrt l}^\infty e^{-q^2}dq
=\frac{\pi e^l}{2\sqrt l}\,\mathrm{erfc}\sqrt l .
\]

Therefore

\[
\frac1r=1-2l+2\sqrt\pi\,l^{3/2}e^l\,\mathrm{erfc}\sqrt l .
\]

At small \(l\) this gives \(r=1+2l-2\sqrt\pi\,l^{3/2}+O(l^2)\). Dividing its derivative by \(2/3\),

\[
\frac{r'(l)}{2/3}=3-\frac{9\sqrt\pi}{2}\sqrt l+O(l).
\]

The square root comes from carriers with \(x\) of order \(l\), whose mean free path is comparable to the channel length. Such carriers exist however short the channel is. The factor 3 is thus a limiting slope that fades quickly, not the slope of an extended initial segment.

### (e) Other energy laws

For \(\lambda=\lambda_0x^s\), the same limits give initial slope \(\langle x^{-s}\rangle\) and final slope \(1/\langle x^s\rangle\). Their ratio is

\[
\frac{\Gamma(3/2+s)\,\Gamma(3/2-s)}{\Gamma(3/2)^2},\qquad 0\le s<\frac32 .
\]

It is 1 at \(s=0\), where addition holds, \(4/\pi=1.27\) at \(s=1/2\), and 3 at \(s=1\). At \(s=3/2\) the integral for \(\langle x^{-s}\rangle\) behaves as \(\int dx/x\) near zero, and the initial slope diverges logarithmically. For \(s>3/2\) the integral diverges more strongly, so the initial slope and the ratio are infinite there too. The spread of mean free paths over energy causes the failure of addition in this model.

### (f) All directions of motion

Let \(\ell\) be the mean path between isotropic collisions. Contact carriers enter with flux proportional to \(\cos\theta\) and cross a path \(L/\cos\theta\). To first order in \(L\), half of those that collide go back:

\[
1-T\simeq
\frac{\int_{-\pi/2}^{\pi/2}\cos\theta\,\dfrac{L}{2\ell\cos\theta}\,d\theta}
{\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta}
=\frac{\pi L}{4\ell}.
\]

In a long channel the angular distribution is \(f_0-\ell\cos\theta\,df_0/dy\), with \(df_0/dy\simeq-1/L\). Its net flux is \((\ell/L)\int_0^{2\pi}\cos^2\theta\,d\theta=\pi\ell/L\), while the injected flux is 2. Thus \(T\simeq\pi\ell/(2L)\). Matching this to \(\lambda/L\) gives \(\lambda=\pi\ell/2\).

In terms of \(\lambda\), the short-channel loss is \(\pi^2L/(8\lambda)\) instead of \(L/\lambda\). The energy average may again be taken term by term, because \(1-T\) cannot exceed the collision probability, itself at most \(\pi L/(2\ell)\propto L/x\). The slope ratio becomes \(3\pi^2/8=3.70\). The value 3 therefore belongs to the two-stream model.

### (g) A GaAs channel at 77 K

Take \(m=0.067\,m_e\), \(n=2\times10^{10}\ \mathrm{cm^{-2}}\), mobility \(\mu=5\times10^4\ \mathrm{cm^2/Vs}\) and \(W=1000\) nm. The mass and mobility are rough typical values. The density is deliberately low, because wells with several times \(10^{11}\ \mathrm{cm^{-2}}\) would be degenerate at this temperature.

Equating \(R_{\rm diff}=2kTL/(Wnv\langle\lambda\rangle)\) with \(L/(Wn\mu)\), and restoring \(e\), gives \(\langle\lambda\rangle=2(kT/e)\mu/v\). With \(kT=0.00664\) eV and \(v=1.053\times10^7\) cm/s,

\[
\langle\lambda\rangle=\frac{2(0.00664)(5\times10^4)}{1.053\times10^7}\ \mathrm{cm}\approx630\ \mathrm{nm},
\]

\[
\lambda_0=\tfrac23\langle\lambda\rangle\approx420\ \mathrm{nm}=4200\ \text{Å}.
\]

The ballistic resistance is 3933 ohm. The slopes are 18.7 ohm/nm initially and 6.24 ohm/nm in the long limit.

| \(L\) (nm) | \(R\) (ohm) | Simple addition (ohm) | All angles (ohm) | Slope / long slope |
|---:|---:|---:|---:|---:|
| 100 | 5042 | 4557 | 5127 | 1.50 |
| 500 | 8211 | 7054 | 8371 | 1.16 |
| 2000 | 18273 | 16416 | 18491 | 1.04 |
| 10000 | 68736 | 66348 | 68994 | 1.00 |

The digits are kept to show the differences between columns, and the all-angles entries shift by up to about 2 ohm with the angular discretisation; the rough inputs do not fix a real channel's resistance that closely. At 500 nm, \(l=1.19\), and addition gives \(3933(1+2\times1.19/3)\approx7050\) ohm. It misses about 1160 ohm, or 14% of the two-stream resistance, close to its largest relative error of 14.1% at 492 nm. At 10000 nm it still misses 2388 ohm, near the limit \(2R_b/3\approx2620\) ohm, although this is only 3.5% of the total. The limiting long-channel line has intercept 6550 ohm, two thirds above \(R_b\), but it is approached slowly. The line through the table's points at 2000 and 10000 nm has intercept 5660 ohm, 44% above \(R_b\).

The slope ratio has already dropped to 2.7 at 0.76 nm, less than a tenth of the assumed 10 nm well thickness. No semiclassical channel is that short, so the threefold slope is not a measurable feature here. Within the model, the raised intercept and the missing resistance persist at much greater lengths.

**Comparison with real channels.** The energy law is a weak assumption: mobility fixes \(\langle\lambda\rangle\) but not \(s\), and part (e) shows how strongly the ratio depends on \(s\). Real mechanisms follow different laws. Acoustic deformation-potential scattering has \(s=1/2\), and in a 10 nm well it supplies roughly 14% to 40% of the momentum-relaxation rate for deformation potentials of 7 to 12 eV. Screened charged impurities give an effective \(s\) of about 1.4 to 2 near \(E=kT\) in a rough Born estimate. They also scatter mostly forward, so the isotropic factor \(\pi^2/8=1.23\) of part (f) does not apply to them. The same estimate gives about 1.7 for impurities in the plane and about 6 for a 20 nm setback. The all-angles column therefore describes isotropic scattering only.

The model also omits collisions between carriers. Two carriers feel each other strongly within about \(e^2/(4\pi\epsilon_0\epsilon kT)\approx17\) nm, taking \(\epsilon=12.9\). Multiplying this length by \(n\) and by the thermal speed \(\sqrt{2kT/m}=1.87\times10^7\) cm/s gives a crude collision rate of \(6\times10^{11}\ \mathrm{s^{-1}}\). The momentum-relaxation rate \(e/(m\mu)\) is \(5\times10^{11}\ \mathrm{s^{-1}}\). The length is only a scale for strong deflection, and the actual collision rate may be several times higher, so these collisions cannot be neglected. Collisions between carriers exchange energy, and the energies then no longer conduct independently. The table's raised intercept and missing resistance therefore cannot be carried over to a real channel without including these collisions.

The length scales are not widely separated. The thermal wavelength is 58 nm, so the 100 nm row is only marginally semiclassical. The mean \(\ell\) is about 400 nm against \(W=1000\) nm, so the results assume specular edges. Slow carriers are another concern. Below 0.0007 eV, wave number times \(\ell\) is less than 1 and the semiclassical picture fails, yet these carriers supply 36% of the initial slope. Holding \(\lambda\) constant below that energy lowers the two-stream ratio from 3 to 2.28, while Fermi statistics alone lower it to 2.89.

The next estimates are each below 10% for these numbers, though they refer to different quantities. Tunnelling through an assumed parabolic barrier, 0.05 eV high and 100 nm long, adds about 4% to the thermally activated current. Confinement raises the mass by an estimated 7% with infinite walls, and by about 5% with a finite 0.23 eV barrier. A rough bulk estimate puts optical-phonon absorption at 6% of the momentum-relaxation rate, and 1.3% of the ballistic current lies above the emission threshold. The second subband has an estimated Boltzmann weight of \(3\times10^{-6}\). If one contact's chemical potential is lowered while the other stays fixed relative to the subband edge, a bias of \(10^{-4}\) V reduces the ballistic current by 0.75% relative to linear response. Its field at 100 nm, \(10^{-5}\) MV/cm, is far below breakdown. At room temperature, optical phonons exchange energy with the carriers strongly in GaAs, and the elastic model should not be carried over. Real contacts also add their own resistance to the intercept, which must be known separately before a raised intercept can be sought. The remaining lengths and intermediate values are in the numerical output.

## Calculated quantities

```
Slope ratio, s=0: 1.000; s=1/2: 1.273
Slope ratio, s=1: 2.999
Initial and long slopes of r(l): 2.000, 0.6667
Long-line intercept / R_b: 1.6664
Single-energy angle factor: 1.2336
Angle-resolved slope ratio, s=1: 3.699
GaAs temperature: 77 K; mass: 0.067 m_e
Sheet density: 2.0e+10 cm^-2
Mobility: 50000 cm2/Vs; width: 1000 nm
Thermal energy: 0.00664 eV
Injection speed: 1.053e+07 cm/s
Mean path <lambda>: 630.1 nm
lambda0: 420.1 nm = 4201 angstrom
Ballistic resistance: 3932.9 ohm
Long slope: 6.242 ohm/nm
Initial slope: 18.725 ohm/nm
Long-line intercept: 6553.8 ohm
L(nm), l, R(ohm), addition(ohm), angles(ohm), slope/long slope
  100   0.238    5042.3    4557.0    5127.2  1.495
  200   0.476    5915.3    5181.2    6030.5  1.327
  500   1.190    8211.4    7053.6    8370.7  1.162
 1000   2.381   11690.0   10174.4   11881.5  1.083
 2000   4.761   18272.7   16415.9   18491.4  1.037
10000  23.805   68736.3   66347.9   68994.2  1.003
Largest shortfall of addition: 14.10 %
Length at that shortfall: 492 nm
Slope ratio down to 2.7 at: 0.758 nm
Fermi level minus band edge: -0.01443 eV
Slope ratio with Fermi statistics: 2.889
Energy where k*ell = 1: 0.000705 eV
Initial-slope share below it: 35.5 %
Slope ratio with path held constant below it: 2.281
Assumed parabolic barrier: 0.050 eV
Its tunnelling gain at 100 nm: 4.44 %
Rough phonon energy: 0.036 eV; Frohlich coupling: 0.07
Phonon absorption / mobility rate: 6.45 %
Ballistic current above phonon energy: 1.26 %
Well width: 10 nm; nonparabolicity: 0.6 eV^-1
Infinite-wall ground energy: 0.0561 eV
Estimated mass increase: 6.7 %
Second-subband weight, half the ideal gap: 3.1e-06
Bias: 1.0e-04 V; field at 100 nm: 1.0e-05 MV/cm
Current shortfall from finite bias: 0.75 %
```
